\section*{Frequency-Dependent Mott-Schottky Slopes with Fixed Doping}

\section{What the slope measures}

\textbf{Q.} I take Mott--Schottky plots of an n-type oxide electrode in the dark. Each plot of $1/C^2$ against bias is straight, but the slope grows with frequency, so the donor density I extract falls by almost half between 10 Hz and 1 MHz. Since the slope measures doping, the doping of this electrode must depend on frequency.

\textbf{A.} Let us see what the slope measures when some donors are slow. Take fixed, uniform densities: $N_s$ of shallow donors, all ionized, and $N_d$ of deep donors, neutral in the bulk and positive when ionized. Write $N=N_s+N_d$. I use atomic units, with $\varepsilon=\kappa/4\pi$ for relative permittivity $\kappa$ and capacitances per area. Let $\psi(x)$ be the upward bending of the electron bands at depth $x$, with surface value $\Psi$. For now the whole change of bias $V$ falls in the semiconductor, so $dV=d\Psi$, and each bias is held long enough for all donors to reach equilibrium. There is no faradaic current. What you extract is
\begin{equation}
N_{\rm app}=\frac{2}{\varepsilon}\left[\frac{d(1/C^2)}{dV}\right]^{-1}.
\end{equation}

The charge density is $\rho=N_s+N_dp-n$, with
\begin{equation}
p=\frac{1}{1+e^{(\psi_T-\psi)/kT}},\qquad n=n_be^{-\psi/kT}.
\end{equation}
Here $p$ is the ionized fraction of the deep donors and $\psi_T$ the bending at which it is one half. Bulk neutrality gives $n_b=N_s+N_dp(0)\approx N_s$ when $\psi_T\gg kT$.

Poisson's equation is $\psi''=\rho/\varepsilon$. Multiply by $\psi'$, so that the left side is $(\psi'^2/2)'$, and integrate from the bulk, where $\psi=\psi'=0$, to the surface. The total charge is $Q=\int\rho\,dx=-\varepsilon\psi'(0)$, so
\begin{equation}
Q^2=2\varepsilon\int_0^\Psi\rho\,d\psi
=2\varepsilon\,[N\Psi-N_d\psi_T-N_skT].
\end{equation}
The deep donors contribute $N_d(\Psi-\psi_T)$ and the electrons $-N_skT$, once $\Psi$ lies several $kT$ above $\psi_T$; the corrections are exponentially small.

If everything follows the ac signal, $C_{\rm lf}=dQ/d\Psi$. Differentiating $Q^2$ gives $2Q\,dQ/d\Psi=2\varepsilon N$, hence $C_{\rm lf}=\varepsilon N/Q$ and
\begin{equation}
\frac1{C_{\rm lf}^2}=\frac{Q^2}{\varepsilon^2N^2}
=\frac{2}{\varepsilon N}\left[\Psi-\frac{N_d\psi_T+N_skT}{N}\right].
\label{lf}
\end{equation}
The low-frequency slope gives the total density $N$. Its intercept is not the usual $kT$: the deep donors have displaced it.

\section{Where the slow donors sit}

\textbf{Q.} Then at high frequency the deep donors drop out, and the slope should give $N_s$. That is still a frequency-dependent doping, of a sort.

\textbf{A.} They drop out of the ac response, but not out of the dc charge that your bias moves. Let the deep donors be ionized from the surface to a depth $x_T$, where $\psi=\psi_T$, and neutral beyond it. The depletion edge lies a distance $\lambda$ deeper. Treat the crossing as sharp. Between the two only shallow donors carry charge, so the first integral taken up to $\psi_T$ gives the field $F_T$ at the crossing:
\begin{equation}
F_T^2=\frac{2N_s(\psi_T-kT)}{\varepsilon},\qquad
\lambda=\frac{\varepsilon F_T}{N_s}=\sqrt{\frac{2\varepsilon(\psi_T-kT)}{N_s}}.
\end{equation}
Neither depends on bias. More bias increases $x_T$ and carries the outer layer $\lambda$ inward unchanged. The total charge is $Q=N_s\lambda+Nx_T$, so $C_{\rm lf}=\varepsilon N/Q$ becomes the first of
\begin{equation}
C_{\rm lf}=\frac{\varepsilon}{x_T+\lambda N_s/N},\qquad
C_{\rm hf}=\frac{\varepsilon}{x_T+\lambda}.
\label{limits}
\end{equation}
The second holds when no deep donor follows the signal: the ac charge then sits at the depletion edge, a distance $x_T+\lambda$ from the surface.

\section{Between the limits}

\textbf{Q.} My frequencies are neither zero nor infinite. What sets the transition?

\textbf{A.} Capture and emission of electrons. With emission rate $e_n$ and capture coefficient $c$,
\begin{equation}
\frac{dp}{dt}=e_n(1-p)-cnp,\qquad\text{so at rest}\quad e_n(1-p)=cnp.
\end{equation}
A small ac bending $\delta\psi$ changes the free electrons at once, $\delta n=-n\,\delta\psi/kT$. Linearizing,
\begin{equation}
i\omega\,\delta p=-(e_n+cn)\,\delta p+cnp\,\frac{\delta\psi}{kT}.
\end{equation}
The rest condition gives $cnp=e_n(1-p)$ and $e_n+cn=e_n+e_n(1-p)/p=e_n/p$. Collect $\delta p$ and multiply by $p/e_n$:
\begin{equation}
\delta p=\frac{p(1-p)}{1+i\omega p/e_n}\,\frac{\delta\psi}{kT}.
\end{equation}
For slow signals the factor $p(1-p)$ confines the response to the neighbourhood of $x_T$. For $\omega\gg e_n$ the denominator moves its in-phase peak toward the bulk, to $p\sim e_n/\omega$ (5 nm deeper at 10 kHz and 19 nm at 1 MHz in the example below), while its size falls. I neglect this shift and place the response at $x_T$. There I take the field as constant, so $dx=d\psi/F_T$ in magnitude, and $\delta\psi$ as uniform. Since $dp/d\psi=p(1-p)/kT$, the deep donors act as a capacitance
\begin{equation}
C_T=\frac{N_d}{F_T}\int_0^1\frac{dp}{1+i\omega p/e_n}
=\frac{\varepsilon N_d}{N_s\lambda}\,g\!\left(\frac{\omega}{e_n}\right),\qquad
g(z)=\frac{\ln(1+iz)}{iz}.
\end{equation}
It lies in parallel with the outer layer $\varepsilon/\lambda$, and both are in series with the inner layer $\varepsilon/x_T$:
\begin{equation}
\frac1{C_c}=\frac{x_T}{\varepsilon}+\frac{1}{\varepsilon/\lambda+C_T}
=\frac1\varepsilon\left[x_T+\frac{\lambda}{1+(N_d/N_s)g}\right].
\end{equation}
For slow signals $g\to1$ and for fast ones $g\to0$, which returns both limits in (\ref{limits}).

This $C_c$ is complex, so a reading convention is needed. With a series resistance $R_s$, the impedance per area is $Z=R_s+1/(i\omega C_c)$. I use $C=-1/(\omega\,{\rm Im}\,Z)$, which means $1/C={\rm Re}(1/C_c)$, and $R_s$ drops out. Therefore
\begin{equation}
\frac1C=\frac{x_T+\ell(\omega)}{\varepsilon},\qquad
\ell(\omega)=\lambda\,{\rm Re}\,\frac{1}{1+(N_d/N_s)g}.
\label{ell}
\end{equation}

\textbf{Q.} And the slope?

\textbf{A.} It needs less than this lumped circuit. Well inside $x_T$ there are hardly any electrons and the deep donors are saturated, so no charge responds and $\delta\psi''=0$. A higher bias lengthens this inert region by $dx_T$ and shifts the rest of the profile unchanged. At every frequency $1/C$ then grows by the same $dx_T/\varepsilon$, apart from the exponentially small terms already dropped. Equation (\ref{lf}) fixes that increment: differentiating it gives $(2/C_{\rm lf})\,d(1/C_{\rm lf})/d\Psi=2/(\varepsilon N)$. Thus
\begin{align}
\frac{d(1/C)}{d\Psi}&=\frac{d(1/C_{\rm lf})}{d\Psi}=\frac{C_{\rm lf}}{\varepsilon N},\\
\frac{d(1/C^2)}{d\Psi}&=\frac2C\,\frac{C_{\rm lf}}{\varepsilon N}
\quad\Longrightarrow\quad
N_{\rm app}(\omega)=N\,\frac{C(\omega)}{C_{\rm lf}}.
\label{main}
\end{align}
The donor densities are constants in this equation. The frequency enters through the place where the ac charge sits.

\section{Numbers for a model electrode}

\textbf{Q.} Would the resulting plots look as straight as mine?

\textbf{A.} Take $N_s=1\times10^{17}$ and $N_d=2\times10^{17}$ cm$^{-3}$, $\kappa=8.5$, electron mass 0.28, 300 K, and a deep level 0.40 eV below the conduction band with degeneracy 2 and capture cross section $10^{-15}$ cm$^2$. The bulk Fermi level is 0.0935 eV below the band, so
\begin{equation}
\psi_T=0.40-0.0935+kT\ln2=0.324\ \text{eV}.
\end{equation}
The emission rate is $7.2\times10^3$ s$^{-1}$, or 1.1 kHz after division by $2\pi$. I solved the ac Poisson equation
\begin{equation}
\varepsilon\,\delta\psi''=\frac{1}{kT}\left[n+\frac{N_dp(1-p)}{1+i\omega p/e_n}\right]\delta\psi
\end{equation}
on a grid, without the lumped circuit, and fitted lines for bendings from 0.6 to 1.4 eV:
\begin{center}
\begin{tabular}{rccc}
frequency & $N_{\rm app}$ ($10^{17}$ cm$^{-3}$) & intercept (eV) & $R^2$\\
10 Hz & 3.00 & $0.225$ & 1.0000\\
10 kHz & 2.16 & $-0.055$ & 0.9995\\
1 MHz & 1.74 & $-0.299$ & 0.9989
\end{tabular}
\end{center}
Straightness does not certify the slope as a doping. Nor does the correct slope certify the intercept: the 10 Hz line gives the true $N$ but meets the axis at $(2\times0.3244+0.0259)/3=0.225$ eV, while flat band is at zero.

\textbf{Q.} Show me where 1.74 comes from.

\textbf{A.} At 1.0 eV bending, $x_T=31.6$ nm, $\lambda=53.0$ nm and $\lambda N_s/N=17.7$ nm. By (\ref{limits}) and (\ref{main}), the high-frequency slope there gives
\begin{equation}
N_{\rm app}\approx3.00\times10^{17}\times\frac{31.6+17.7}{31.6+53.0}
=1.75\times10^{17}\ \text{cm}^{-3}.
\end{equation}
The grid solution gives $1.76\times10^{17}$ at 1 MHz. The fitted line averages over a range of such local values: $1.49$, $1.76$ and $1.91\times10^{17}$ cm$^{-3}$ at 0.6, 1.0 and 1.4 eV. Read as a depth profile, they would suggest a doping gradient in a uniform crystal.

This also answers your idea of a responding doping. At 1 MHz the deep donors hardly respond at any of these biases, yet the slope gives neither $N_s$ nor one fixed number. As $x_T$ grows far beyond $\lambda$, the high-frequency value tends to $N$; extrapolated to $x_T=0$, where the derivation no longer holds, it would be $N_s$.

\textbf{Q.} Can I check this on my own data?

\textbf{A.} Equation (\ref{main}) says that $N_{\rm app}C_{\rm lf}/C$, taken at one bias, is the same at all frequencies. In the model at 1.0 eV, $C$ falls from 0.1528 $\mu$F/cm$^2$ at 10 Hz to 0.1107 at 10 kHz and 0.0894 at 1 MHz. The local $N_{\rm app}$ falls from 3.00 to 2.17 and $1.76\times10^{17}$ cm$^{-3}$, and the product stays at $3.00\times10^{17}$. You need a true low-frequency plateau for $C_{\rm lf}$, and the series reading of $C$: with the parallel reading $C={\rm Re}\,C_c$ the same product is $3.11\times10^{17}$ at 10 kHz. A constant product is consistent with slow deep donors but does not prove them.

The lumped formula (\ref{ell}) is less accurate: at 10 kHz it gives $2.22\times10^{17}$, about 2\% above the grid value. It neglects the width of the crossing, $kT/F_T=2.3$ nm, which is 4\% of $\lambda$.

\section{Surface states}

\textbf{Q.} Suppose my electrode has surface states instead. Does the same correction work?

\textbf{A.} No. Keep only the shallow donors and add $D$ surface states per energy and area, constant in energy, in equilibrium with the semiconductor at each dc bias. In these units they have capacitance $C_{ss}=D$. Their charge also drops voltage across the Helmholtz layer, of capacitance $C_H$:
\begin{equation}
V=\Psi+\frac{Q_{sc}+D\Psi}{C_H}+\text{const},\qquad
\frac{dV}{d\Psi}=\frac{C_H+C_{sc}+C_{ss}}{C_H}.
\end{equation}
Equation (\ref{lf}) with $N_d=0$ gives $d(1/C_{sc})/d\Psi=C_{sc}/(\varepsilon N_s)$.

First let the states follow the dc bias but not the ac signal. Then $1/C=1/C_{sc}+1/C_H=(C_H+C_{sc})/(C_HC_{sc})$, and
\begin{align}
\frac{d(1/C^2)}{dV}&=2\,\frac{C_H+C_{sc}}{C_HC_{sc}}\;\frac{C_{sc}}{\varepsilon N_s}\;
\frac{C_H}{C_H+C_{sc}+C_{ss}},\\
N_{\rm app}&=N_s\left[1+\frac{C_{ss}}{C_H+C_{sc}}\right].
\end{align}
With $C_{ss}=0$ the Helmholtz layer leaves the slope alone.

Now let them follow the ac signal too, and write $S=C_{sc}+C_{ss}$. Then $1/C=(C_H+S)/(C_HS)$. Since $dC_{sc}/d\Psi=-C_{sc}^3/(\varepsilon N_s)$, we have $d(1/C)/d\Psi=d(1/S)/d\Psi=C_{sc}^3/(\varepsilon N_sS^2)$, and
\begin{align}
\frac{d(1/C^2)}{dV}&=2\,\frac{C_H+S}{C_HS}\;\frac{C_{sc}^3}{\varepsilon N_sS^2}\;
\frac{C_H}{C_H+S}=\frac{2C_{sc}^3}{\varepsilon N_sS^3},\\
N_{\rm app}&=N_s\left[1+\frac{C_{ss}}{C_{sc}}\right]^3.
\end{align}

For $10^{12}$ states per eV and cm$^2$ at 0.40 eV bending, $C_{sc}=0.127$, $C_{ss}=0.160$ and $C_H=10$ $\mu$F/cm$^2$. States that follow the ac signal multiply the apparent doping by $(1+0.1602/0.1269)^3\approx11.6$; states that follow only the dc bias raise it by 1.6\%. With a cross section of $10^{-15}$ cm$^2$ the first limit needs about 1 Hz or less at this bending: the factor is 11.5 at 1 Hz but 8.4 at 10 Hz. A frequency high enough to freeze the states out of the ac signal is therefore a good cure here, but at $6.3\times10^{13}$ states per eV and cm$^2$ even this limiting slope would give twice $N_s$.

Your product check separates the two causes in this example. The total capacitance is 0.279 $\mu$F/cm$^2$ with responding states and 0.125 without. The high-frequency product is $1.016\times10^{17}\times0.279/0.125\approx2.3\times10^{17}$ cm$^{-3}$, far from the low-frequency $11.6\times10^{17}$.

\textbf{Q.} So surface states can only raise the apparent doping?

\textbf{A.} In those two limits, and with a state density constant in energy, yes. At a fixed frequency between them, the states can drop out during the bias scan. Their capture rate $cn_s$ follows the surface electron density $n_s\propto e^{-\Psi/kT}$. For the same cross section it falls from $1.3\times10^5$ s$^{-1}$ at 0.25 eV to 8 s$^{-1}$ at 0.50 eV, while 1 kHz means $\omega=6.3\times10^3$ s$^{-1}$. The same fall limits the assumed dc equilibrium with the conduction band: $1/cn_s$ is 6 s at 0.6 eV and about a year at 1.0 eV, so for this cross section the surface-state formulas apply only at low bending.

To follow the transition, let $f=1-p$ be the occupation of one surface level. The rest condition now gives $e_n+cn_s=cn_s/f$, so $\delta p=pf(\delta\psi/kT)/(1+i\omega f/cn_s)$. Integrating over level energy, with $pf/kT=|df/dE|$, gives the surface-state capacitance $D\,g(\omega/cn_s)$. At low bias it adds to $C$ and depresses $1/C^2$; at high bias it has vanished. The line between the two points is therefore too steep, and at 1 kHz it gives $0.61\times10^{17}$ cm$^{-3}$, less than the true $1.00\times10^{17}$.

\section{How far to trust the model}

\textbf{Q.} How close is this to a real oxide electrode?

\textbf{A.} The permittivity, mass and 3.3 eV gap are rough values for n-type ZnO; the donor densities, deep level and cross section are chosen, and complete ionization of the shallow donors is an assumption. A hydrogenic level, 53 meV deep with these values, would leave 24\% of them neutral in the bulk; this moves the local 1 MHz value at 1.0 eV from $1.76$ to $1.77\times10^{17}$ cm$^{-3}$ and the 10 Hz intercept from 0.225 to 0.220 eV. One neglected effect is field-assisted emission. Along the field, the barrier $-1/(\kappa r)-F_Tr$ peaks at $r=(\kappa F_T)^{-1/2}$, which lowers it by $2\sqrt{F_T/\kappa}$. With $F_T=0.11$ MV/cm this is 0.087 eV for the static permittivity and 0.13 eV for a rough optical value of 3.7, raising the rate of escape along the field about 29 or 170 times. Other directions gain less, so these factors are upper estimates for the whole emission rate. The 1.1 kHz scale would move to at most roughly 34 or 190 kHz, and 1 MHz might no longer be a high-frequency limit. Because $F_T$ does not change with bias, (\ref{main}) survives. Warming to 320 K triples the rate.

Putting the Helmholtz layer in series with the deep-donor electrode changes the 1 MHz result by 0.6\%. Degeneracy shifts the Fermi level by 0.2 meV, and strong inversion would need 3.1 eV of bending. Smooth donor charge is a weaker assumption: the mean donor spacing is 15 nm, not small beside $\lambda N_s/N=18$ nm, and I have not computed the resulting scatter. Real electrodes are also rough. If the true area is $r_a$ times the assumed one, on a scale much larger than the depletion width, $C$ grows by $r_a$ and $N_{\rm app}$ by $r_a^2$; $r_a=1.2$ gives 44\% too much at every frequency.

\textbf{Q.} Then what may I report from my plots?

\textbf{A.} An apparent doping with its frequency and bias range. If a low-frequency plateau exists and the product check holds, slow deep donors are one possible cause, and in this model the plateau slope gives $N_s+N_d$. A series film whose capacitance depends on frequency can pass the same check. If the check fails, consider surface states, graded donor densities and a resistance that varies across the electrode before assigning a density. Dispersion by itself does not show that the number of donors has changed.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Temperature 300 K, kT 0.02585 eV
Permittivity 8.5, optical 3.7, mass 0.28 m_e
Gap 3.3 eV, mobility 100 cm2/Vs
Donors: shallow 1.00e+17, deep 2.00e+17 cm^-3
Deep level depth 0.40 eV, degeneracy 2
Capture cross section 1.0e-15 cm2
Band density of states 3.718e+18 cm^-3
Bulk Fermi level below band edge 0.0935 eV
Trap crossing bending psi_T 0.3244 eV
Emission rate 7.208e+03 s^-1
Emission rate / 2 pi 1147.2 Hz
lambda 52.96 nm, lambda*N_s/N 17.65 nm
x_T at bending 1.0 eV 31.61 nm
Low-frequency intercept, formula 0.2249 eV
Line fits, bending 0.6 to 1.4 eV:
 1e+01 Hz: N_app 3.000e+17 cm^-3, intercept 0.225 eV, R2 1.00000
 1e+03 Hz: N_app 2.905e+17 cm^-3, intercept 0.202 eV, R2 0.99999
 1e+04 Hz: N_app 2.158e+17 cm^-3, intercept -0.055 eV, R2 0.99951
 1e+05 Hz: N_app 1.773e+17 cm^-3, intercept -0.274 eV, R2 0.99895
 1e+06 Hz: N_app 1.737e+17 cm^-3, intercept -0.299 eV, R2 0.99889
At bending 1.0 eV (C; local N_app; N_app*C_lf/C; lumped N_app):
 1e+01 Hz: 0.1528 uF/cm2; 3.000e+17; 3.000e+17; 3.000e+17 cm^-3
 1e+03 Hz: 0.1481 uF/cm2; 2.908e+17; 3.000e+17; 2.927e+17 cm^-3
 1e+04 Hz: 0.1107 uF/cm2; 2.174e+17; 3.000e+17; 2.224e+17 cm^-3
 1e+05 Hz: 0.0913 uF/cm2; 1.793e+17; 3.000e+17; 1.797e+17 cm^-3
 1e+06 Hz: 0.0894 uF/cm2; 1.756e+17; 3.000e+17; 1.752e+17 cm^-3
Largest lumped-formula deviation 2.29 percent
Local N_app at 1 MHz against bending:
 0.6 eV: 1.487e+17 cm^-3
 1.0 eV: 1.756e+17 cm^-3
 1.4 eV: 1.905e+17 cm^-3
Surface case: shallow donors only, bending 0.40 eV
Surface-state density 1.0e+12 /(eV cm2)
C_sc 0.1269, C_ss 0.1602, C_H 10.0 uF/cm2
N_app, states follow ac 1.158e+18 cm^-3
N_app, states follow dc only 1.0158e+17 cm^-3
State density doubling dc-only slope result 6.32e+13 /(eV cm2)
N_app at 1 kHz, chord 0.25 to 0.50 eV 6.115e+16 cm^-3
Surface capture rate at 0.25 eV 1.284e+05 s^-1
Surface capture rate at 0.50 eV 8.102e+00 s^-1
Neglected effects in the deep-donor example:
 Helmholtz layer changes 1 MHz N_app by 0.63 percent
 Field at trap crossing 0.1128 MV/cm
 Field at surface, bending 1.4 eV 0.3874 MV/cm
 Barrier lowering, static permittivity 0.0874 eV, rate factor 29.4
 Barrier lowering, optical permittivity 0.1325 eV, rate factor 168.1
 Tunnelling exponent: trap 81.1, gap 559.3
 Degeneracy shift of Fermi level 0.000246 eV
 Bending for strong inversion 3.11 eV
 Emission rate at 320 K 2.157e+04 s^-1
 Electron-supply delay ratio at crossing 8.27e-05
 Mean donor spacing N^(-1/3) 14.9 nm
\end{verbatim}
